# Plating time of a copper film from Faraday's law: verification in Python

```python
# Result under test: plating time t = z F rho d / (eta M j).
# z: electrons per copper atom, F: Faraday constant, rho: density,
# d: film thickness, eta: current efficiency, M: molar mass,
# j: current density (positive magnitude) per plated area.
# For 100 nm of copper at 10 mA/cm2 and eta = 1, t is about 27 s.
# The program also sizes effects that this simple law leaves out.
# All calculations are in SI; printed values carry their own units.
import numpy as np
from scipy.constants import N_A, e, R as gas_constant
from scipy.optimize import brentq

F = N_A * e
z = 2
density = 8960.0             # kg/m3, rounded material value
molar_mass = 63.55e-3        # kg/mol, rounded
lattice_constant = 0.3615e-9  # m, rounded, fcc copper
thickness = 100e-9           # m
current_density = 100.0      # A/m2, equal to 10 mA/cm2
temperature = 298.15         # K


def plating_time(d, efficiency=1.0, electrons=z):
    return (electrons * F * density * d
            / (efficiency * molar_mass * current_density))


time = plating_time(thickness)
moles_per_area = density * thickness / molar_mass
charge_per_area = z * F * moles_per_area
assert abs(time - 27.0) < 0.5

# Independent road: enumerate fcc sites in a slab and count electrons.
# Tolerance 0.5 %: density and lattice constant are not quite consistent
# with each other, and only whole atomic layers are counted.
cells = 20
basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
n_high = int(thickness / lattice_constant) + 2
grid = np.indices((cells, cells, n_high)).reshape(3, -1).T
atom_count = 0
for site in basis:
    # each atomic layer is a/2 thick, with its atoms at mid-height
    heights = (grid[:, 2] + site[2] + 0.25) * lattice_constant
    atom_count += int(np.count_nonzero(heights < thickness))
patch_area = (cells * lattice_constant) ** 2
pair_time = 2 * e / (current_density * patch_area)
lattice_time = atom_count * pair_time
assert abs(lattice_time / time - 1) < 0.005


def diffuse(D, bulk, layer, duration, imposed_flux=None):
    """Transient diffusion through a stagnant layer, finite volumes.

    Without an imposed flux the surface concentration is held at zero.
    Returns surface concentration and flux into the surface."""
    n, steps = 100, 400
    h = layer / n
    rate = D / h**2
    matrix = np.zeros((n, n))
    source = np.zeros(n)
    for i in range(n - 1):
        matrix[i, i] -= rate
        matrix[i, i + 1] += rate
        matrix[i + 1, i + 1] -= rate
        matrix[i + 1, i] += rate
    matrix[-1, -1] -= 2 * rate
    source[-1] += 2 * rate * bulk
    if imposed_flux is None:
        matrix[0, 0] -= 2 * rate
    else:
        source[0] -= imposed_flux / h
    dt = duration / steps
    propagator = np.linalg.inv(np.eye(n) - dt * matrix)
    c = np.full(n, bulk)
    for _ in range(steps):
        c = propagator @ (c + dt * source)
    if imposed_flux is None:
        return 0.0, 2 * D * c[0] / h
    return c[0] - imposed_flux * h / (2 * D), imposed_flux


# Rough typical bath values
layer = 50e-6                # m, stagnant diffusion layer
D_oxygen, c_oxygen = 2e-9, 0.25    # m2/s, mol/m3
D_copper, c_copper = 5e-10, 600.0  # m2/s, mol/m3

# Oxygen reduction takes four electrons per molecule.
oxygen_current = 4 * F * D_oxygen * c_oxygen / layer
_, oxygen_flux = diffuse(D_oxygen, c_oxygen, layer, time)
assert abs(4 * F * oxygen_flux / oxygen_current - 1) < 1e-3
efficiency = 1 - oxygen_current / current_density
time_with_oxygen = plating_time(thickness, efficiency)

# Random useful and lost electron pairs test the 1/efficiency law.
rng = np.random.default_rng(1)
useful = rng.random(int(1.2 * atom_count)) < efficiency
pairs_needed = int(np.searchsorted(np.cumsum(useful), atom_count)) + 1
assert pairs_needed < useful.size
random_time = pairs_needed * pair_time
assert abs(random_time / time_with_oxygen - 1) < 0.005

# Copper depletion at the surface during plating
depletion = current_density * layer / (z * F * D_copper)
surface_copper, _ = diffuse(D_copper, c_copper, layer, time,
                            current_density / (z * F))
assert abs((c_copper - surface_copper) / depletion - 1) < 1e-3
assert depletion < 0.2 * c_copper

# Double-layer charging, rough capacitance and potential step
capacitance, potential_step = 0.5, 0.3   # F/m2, V
charging_share = capacitance * potential_step / charge_per_area
assert charging_share < 1e-3

# Seed-layer resistance: disc contacted around its rim
seed_thickness, seed_resistivity = 20e-9, 4e-8  # m, ohm m, rough
sheet_resistance = seed_resistivity / seed_thickness
coupon_radius, wafer_radius = 10e-3, 150e-3     # m


def seed_drop(radius):
    return sheet_resistance * current_density * radius**2 / 4


# Sum ring by ring: collected current times ring resistance
edges = np.linspace(0, coupon_radius, 2001)
middle = (edges[1:] + edges[:-1]) / 2
ring_current = current_density * np.pi * np.diff(edges**2)
collected = np.cumsum(ring_current) - ring_current / 2
ring_resistance = sheet_resistance * np.diff(edges) / (2*np.pi*middle)
summed_drop = np.sum(collected * ring_resistance)
coupon_drop = seed_drop(coupon_radius)
wafer_drop = seed_drop(wafer_radius)
assert abs(summed_drop / coupon_drop - 1) < 1e-3

# Effect of the drop on local rate: Tafel against Butler-Volmer
alpha, exchange_current = 0.5, 10.0   # -, A/m2, rough
f = F / (gas_constant * temperature)


def butler_volmer(overpotential):
    return exchange_current * (np.exp(alpha * f * overpotential)
                               - np.exp(-(z - alpha) * f * overpotential))


overpotential = brentq(lambda v: butler_volmer(v) - current_density, 0, 1)
tafel_ratio = np.exp(alpha * f * coupon_drop)
full_ratio = butler_volmer(overpotential + coupon_drop) / current_density
assert abs(full_ratio / tafel_ratio - 1) < 0.01

# Trenches: current quoted per projected area, flat final surface
depth, width, pitch = 100e-9, 50e-9, 100e-9   # m, rough
equivalent_thickness = thickness + depth * width / pitch
x = (np.arange(10000) + 0.5) * pitch / 10000
floor_height = np.where(np.abs(x - pitch / 2) < width / 2, -depth, 0.0)
mean_fill = np.mean(thickness - floor_height)
assert abs(mean_fill / equivalent_thickness - 1) < 1e-3
trench_time = plating_time(equivalent_thickness)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


print("MAIN RESULT")
show("Faraday constant", F, "C/mol", ".2f")
show("copper density", density, "kg/m3")
show("copper molar mass", molar_mass, "kg/mol")
show("film thickness", thickness * 1e9, "nm")
show("current density", current_density / 10, "mA/cm2")
show("copper per area", moles_per_area, "mol/m2", ".5g")
show("charge per area", charge_per_area, "C/m2", ".1f")
show("plating time, unit efficiency", time, "s", ".2f")
show("growth rate", thickness * 1e9 / time, "nm/s", ".3f")
show("time if z were 1", plating_time(thickness, electrons=1), "s", ".2f")
print("ATOM COUNT")
show("lattice constant", lattice_constant * 1e9, "nm")
show("patch side", cells * lattice_constant * 1e9, "nm")
show("atoms in patch", atom_count, "", "d")
show("time for one electron pair", pair_time * 1e6, "microseconds")
show("time from atom count", lattice_time, "s", ".2f")
print("BATH (rough parameters)")
show("temperature", temperature, "K", ".2f")
show("stagnant layer", layer * 1e6, "micrometres")
show("oxygen diffusion coefficient", D_oxygen, "m2/s")
show("oxygen concentration", c_oxygen, "mol/m3")
show("oxygen limiting current", oxygen_current / 10, "mA/cm2", ".3f")
show("efficiency with oxygen loss", efficiency, "", ".3f")
show("time with oxygen loss", time_with_oxygen, "s", ".2f")
show("time from random pairs", random_time, "s", ".2f")
show("copper diffusion coefficient", D_copper, "m2/s")
show("copper ion concentration", c_copper, "mol/m3")
show("copper depletion at surface", depletion, "mol/m3", ".1f")
show("depletion share", 100 * depletion / c_copper, "%", ".1f")
show("double-layer capacitance", capacitance, "F/m2")
show("potential step", potential_step, "V")
show("double-layer charge share", 100 * charging_share, "%", ".2g")
print("SEED LAYER (rough parameters)")
show("seed thickness", seed_thickness * 1e9, "nm")
show("seed resistivity", seed_resistivity, "ohm m")
show("sheet resistance", sheet_resistance, "ohm per square")
show("coupon radius", coupon_radius * 1e3, "mm")
show("coupon rim-to-centre drop", coupon_drop * 1e3, "mV", ".2f")
show("transfer coefficient alpha", alpha, "")
show("exchange current density", exchange_current / 10, "mA/cm2")
show("rate difference, Tafel", 100 * (tafel_ratio - 1), "%", ".1f")
show("rate difference, Butler-Volmer", 100*(full_ratio - 1), "%", ".1f")
show("wafer radius", wafer_radius * 1e3, "mm")
show("wafer rim-to-centre drop at uniform current", wafer_drop, "V", ".2f")
print("TRENCHES (rough dimensions)")
show("trench depth", depth * 1e9, "nm")
show("trench width", width * 1e9, "nm")
show("trench pitch", pitch * 1e9, "nm")
show("equivalent thickness", equivalent_thickness * 1e9, "nm", ".1f")
show("time to fill and cover", trench_time, "s", ".2f")
print("success")
```

Printed output:

```
MAIN RESULT
Faraday constant: 96485.33 C/mol
copper density: 8960 kg/m3
copper molar mass: 0.06355 kg/mol
film thickness: 100 nm
current density: 10 mA/cm2
copper per area: 0.014099 mol/m2
charge per area: 2720.7 C/m2
plating time, unit efficiency: 27.21 s
growth rate: 3.675 nm/s
time if z were 1: 13.60 s
ATOM COUNT
lattice constant: 0.3615 nm
patch side: 7.23 nm
atoms in patch: 442400 
time for one electron pair: 61.3 microseconds
time from atom count: 27.12 s
BATH (rough parameters)
temperature: 298.15 K
stagnant layer: 50 micrometres
oxygen diffusion coefficient: 2e-09 m2/s
oxygen concentration: 0.25 mol/m3
oxygen limiting current: 0.386 mA/cm2
efficiency with oxygen loss: 0.961 
time with oxygen loss: 28.30 s
time from random pairs: 28.20 s
copper diffusion coefficient: 5e-10 m2/s
copper ion concentration: 600 mol/m3
copper depletion at surface: 51.8 mol/m3
depletion share: 8.6 %
double-layer capacitance: 0.5 F/m2
potential step: 0.3 V
double-layer charge share: 0.0055 %
SEED LAYER (rough parameters)
seed thickness: 20 nm
seed resistivity: 4e-08 ohm m
sheet resistance: 2 ohm per square
coupon radius: 10 mm
coupon rim-to-centre drop: 5.00 mV
transfer coefficient alpha: 0.5 
exchange current density: 1 mA/cm2
rate difference, Tafel: 10.2 %
rate difference, Butler-Volmer: 10.2 %
wafer radius: 150 mm
wafer rim-to-centre drop at uniform current: 1.12 V
TRENCHES (rough dimensions)
trench depth: 100 nm
trench width: 50 nm
trench pitch: 100 nm
equivalent thickness: 150.0 nm
time to fill and cover: 40.81 s
success
```
